# Thermal Grating Decay with Quartic Phonon Scattering: The 7/4 Power

**Q.** A sinusoidal temperature pattern of wavevector $q$ in a solid decays at the rate $Dq^2$. Why should phonons scattered at a rate proportional to $\omega^4$ do anything else?

**A.** Because $D$ does not exist for them. Take classical Debye phonons: one speed $v$, frequencies $0<\omega<\omega_D$, and the same heat capacity for every mode. The density of modes grows as $\omega^2$, so the heat capacity per unit frequency is

$$C_\omega=\frac{3C\omega^2}{\omega_D^3},\qquad \int_0^{\omega_D}C_\omega\,d\omega=C .$$

With $1/\tau=A\omega^4$ and mean free path $\Lambda=v\tau$, the diffusive conductivity is

$$\kappa=\frac13\int_0^{\omega_D}C_\omega v^2\tau\,d\omega=\frac{Cv^2}{A\omega_D^3}\int_0^{\omega_D}\frac{d\omega}{\omega^2},$$

which diverges at low frequency. In an unbounded solid there is no finite $D=\kappa/C$.

**Q.** Then the grating should vanish infinitely fast.

**A.** No. The diffusive formula assumes $q\Lambda\ll1$. A phonon with $q\Lambda\gg1$ crosses many periods without a collision and carries less heat than that formula assigns to it. The formula therefore fails below a frequency $\omega_c$ set by $qv\tau=1$, so $\omega_c=(qv/A)^{1/4}$. Cutting the integral there gives $\kappa_{\rm eff}\propto1/\omega_c\propto q^{-1/4}$, and the decay rate scales as $q^2q^{-1/4}=q^{7/4}$.

**Q.** That is a cutoff put in by hand. Where does it come from?

**A.** From the linearized Boltzmann equation. Let $h(\omega,\mu,t)\,e^{iqx}$ be the temperature departure of phonons of frequency $\omega$ moving at angle cosine $\mu$ to the $x$ axis. I assume that every collision returns a phonon to one common local temperature $T$:

$$\frac{\partial h}{\partial t}+iqv\mu h=-\frac{h-T}{\tau}.$$

Collisions conserve the total energy, which fixes $T$. With $\langle\cdot\rangle=\frac12\int_{-1}^1d\mu$,

$$\int\frac{C_\omega}{\tau}\,(T-\langle h\rangle)\,d\omega=0 .$$

Start from a thermalized grating, $h=T_0$ for all modes. A Laplace transform in time (variable $s$, tilde on transformed quantities) gives

$$\tilde h=\frac{T_0+\tilde T/\tau}{p+iqv\mu},\qquad p=s+\frac1\tau .$$

The part of $1/(p+iqv\mu)$ that is odd in $\mu$ averages to zero, so for $p>0$

$$B\equiv\Big\langle\frac1{p+iqv\mu}\Big\rangle=\int_0^1\frac{p\,d\mu}{p^2+q^2v^2\mu^2}=\frac1{qv}\arctan\frac{qv}{p}=\frac1{qv}\,{\rm arccot}\frac{p}{qv}.$$

Inserting $\langle\tilde h\rangle=B(T_0+\tilde T/\tau)$ into the conservation law yields

$$\tilde T=T_0\frac{N(s)}{D(s)},\qquad N=\int\frac{C_\omega}{\tau}B\,d\omega,\qquad D(s)=\int\frac{C_\omega}{\tau}\Big(1-\frac B\tau\Big)d\omega .$$

From here on $D(s)$ denotes this function, not a diffusivity.

**Q.** A decay rate $\Gamma$ would be a zero of $D$ at $s=-\Gamma$. But your collision rates extend down to zero. The points $s=-1/\tau-iqv\mu$ form a continuous spectrum that reaches the imaginary axis, and your zero lies inside it.

**A.** That is why I wrote the arccotangent. On its branch running from $0$ to $\pi$ it stays smooth when $p$ changes sign, and it continues $B$ through the continuous spectrum. Its branch points are at $p=\pm iqv$, that is, $s=-1/\tau\pm iqv$, at a distance of at least $qv$ from $s=0$. If $\Gamma\ll qv$, the continued $D$ can be expanded about $s=0$. Since $dB/ds=-1/(q^2v^2+p^2)$,

$$D'(0)=\int\frac{C_\omega}{\tau^2}\,\frac{d\omega}{q^2v^2+\tau^{-2}}=\int\frac{C_\omega\,d\omega}{1+(q\Lambda)^2}.$$

This is $C$, less the share of modes with long paths. To first order $0=D(-\Gamma)=D(0)-\Gamma D'(0)$, so

$$\Gamma=\frac{D(0)}{D'(0)},\qquad D(0)=\int\frac{C_\omega}{\tau}\Big[1-\frac{\arctan(q\Lambda)}{q\Lambda}\Big]d\omega .$$

The bracket is the cutoff. It is $(q\Lambda)^2/3$ for short paths, which is diffusion, and tends to 1 for long ones. A long-path mode loses its own pattern quickly by free flight, but it can draw heat from the common temperature only at its collision rate.

**Q.** Does the energy really follow $e^{-\Gamma t}$, or is this a formal zero with little weight?

**A.** Look at times of order $1/\Gamma$ by setting $s=\Gamma\sigma$ with fixed $\sigma>0$. As $q\to0$, $N\to C$ and $D(\Gamma\sigma)\to C\Gamma(1+\sigma)$. The transformed energy is

$$\tilde E=\int C_\omega\langle\tilde h\rangle\,d\omega=T_0\int C_\omega B\,d\omega+\tilde T N .$$

In the first term $B$ is close to $\tau$ above $\omega_c$ and bounded by $\pi/(2qv)$ below it. The integral therefore grows as $1/\omega_c\propto q^{-1/4}$ and vanishes when multiplied by $\Gamma$. Hence

$$\frac{\Gamma\tilde E}{CT_0}\to\frac1{1+\sigma},$$

the transform of $e^{-\theta}$ with $\theta=\Gamma t$. The energy tends to this exponential, at least when averaged over any fixed interval of $\theta$.

A direct time integration of the Boltzmann equation supports this. Measure rates in units of $1/\tau_D=A\omega_D^4$ and let $X=q\Lambda_D$ with $\Lambda_D=v\tau_D$. At $X=0.01$ the integrated decay gives $\Gamma\tau_D=2.6431\times10^{-4}$, and the zero of the continued $D$ gives $2.6426\times10^{-4}$. The exponential carries an amplitude of 0.995 of the initial energy.

**Q.** Now the power. I want every factor.

**A.** Put $u=\omega/\omega_D$, so $1/\tau=u^4/\tau_D$ and $q\Lambda=X/u^4\equiv x$. Then

$$\frac{\tau_DD(0)}{C}=3\int_0^1u^6\Big[1-\frac{\arctan x}{x}\Big]du .$$

From $u^7=X^{7/4}x^{-7/4}$ we have $3u^6du=\frac37d(u^7)$ and $|d(u^7)|=\frac74X^{7/4}x^{-11/4}dx$. The limits $u=0,1$ become $x=\infty,X$, so

$$\frac{\tau_DD(0)}{C}=\frac34X^{7/4}\int_X^\infty x^{-11/4}\Big[1-\frac{\arctan x}{x}\Big]dx .$$

The integral converges when its lower limit is set to zero, because the integrand there behaves as $x^{-3/4}/3$. The power $7/4$ is now explicit. For the coefficient, use $\arctan(x)/x=\int_0^1d\mu/(1+x^2\mu^2)$, which gives

$$1-\frac{\arctan x}{x}=\int_0^1\frac{x^2\mu^2}{1+x^2\mu^2}\,d\mu .$$

Do the $x$ integral first, with $y=\mu x$:

$$\int_0^\infty\frac{x^{-3/4}\mu^2}{1+x^2\mu^2}\,dx=\mu^{7/4}\int_0^\infty\frac{y^{-3/4}}{1+y^2}\,dy .$$

For $0<m<2$ the substitution $w=y^2$ produces a beta function,

$$\int_0^\infty\frac{y^{m-1}}{1+y^2}dy=\frac12\int_0^\infty\frac{w^{m/2-1}}{1+w}dw=\frac{\pi}{2\sin(\pi m/2)} .$$

Here $m=1/4$, so the $y$ integral is $\pi/[2\sin(\pi/8)]$. The remaining $\int_0^1\mu^{7/4}d\mu$ is $4/11$. Therefore, to leading order as $X\to0$,

$$\Gamma\tau_D=cX^{7/4},\qquad c=\frac34\cdot\frac4{11}\cdot\frac{\pi}{2\sin(\pi/8)}=\frac{3\pi}{22\sin(\pi/8)}\approx1.119 .$$

In the original quantities, $\Gamma=c\,(vq)^{7/4}/(A^{3/4}\omega_D^3)$. This also confirms the assumption $\Gamma\ll qv$: the ratio is $cX^{3/4}$.

**Q.** "Quasiballistic" suggests that the ballistic phonons do the work.

**A.** Modes with $q\Lambda>1$ supply about 15% of this leading rate. Most of the decay comes from phonons that still collide within a distance $1/q$. The long-path modes matter because their contribution saturates, which turns a divergent conductivity into one that depends on $q$.

**Q.** How small must $X$ be?

**A.** Very small. The piece dropped between $0$ and $X$ is, with the bracket replaced by $x^2/3$,

$$\frac34X^{7/4}\int_0^X\frac{x^{-3/4}}3\,dx=\frac14X^{7/4}\cdot4X^{1/4}=X^2 .$$

The share of long-path modes in $D'(0)$ follows from $3u^2du=d(u^3)$ and $u^3=X^{3/4}x^{-3/4}$:

$$1-\frac{D'(0)}C\approx\frac34X^{3/4}\int_0^\infty\frac{x^{1/4}}{1+x^2}dx=aX^{3/4},\qquad a=\frac{3\pi}{8\sin(5\pi/8)}\approx1.28 .$$

Together,

$$\Gamma\tau_D\approx\frac{cX^{7/4}-X^2}{1-aX^{3/4}} .$$

The first relative correction is $-X^{1/4}/c$, and a fourth root falls slowly. Differentiating $\ln\Gamma$ and keeping only the first order in $X^{1/4}$ gives the local exponent

$$\frac{d\ln\Gamma}{d\ln q}\approx\frac74-\frac{X^{1/4}}{4c}.$$

The zeros of $D$ give 1.681 at $X=10^{-2}$, 1.726 at $10^{-4}$ and 1.748 at $10^{-8}$. The power $7/4$ is a limit approached from below.

**Q.** Real crystals also have anharmonic scattering, which falls more slowly than $\omega^4$ at low frequency. Does the law survive it?

**A.** Not at the smallest $q$. Add a rate $bu^2/\tau_D$ that also restores the common temperature. When $q\Lambda$ is small for all modes that matter, the bracket is $(q\Lambda)^2/3$ and

$$\Gamma\tau_D=X^2\int_0^1\frac{u^2\,du}{u^4+bu^2}=X^2\int_0^1\frac{du}{u^2+b}=X^2\,\frac{\arctan(1/\sqrt b)}{\sqrt b}.$$

The conductivity is finite again and the power is 2. For $b=0.1$ and $X=10^{-10}$ the computed exponent is 2.0000. The quartic rate dominates at the cutoff, $u\sim X^{1/4}$, if $u^4\gg bu^2$, that is, if $X\gg b^2$.

**Q.** My main doubt is different. Scattering at a rate $\omega^4$ comes from static point disorder. That is elastic, so it cannot bring different frequencies to a common temperature.

**A.** For point disorder the objection is right, and it limits the result. If all collisions are elastic, each frequency keeps its own energy. Above the cutoff it diffuses alone at the rate $v^2\tau q^2/3=X^2/(3u^4\tau_D)$, and

$$\frac{E(t)}{E(0)}\approx\int_0^13u^2\exp\Big(-\frac{X^2t}{3u^4\tau_D}\Big)du .$$

This depends on $X^2t$ alone. The decay is not exponential, and its time scales as $q^{-2}$. Direct integration with elastic collisions, comparing the times at which the energy reaches $1/e$ for $X=0.02$ and $0.01$, gives the power 1.999.

**Q.** Could a weak inelastic rate $bu^2/\tau_D$ do the thermalizing while the elastic quartic rate sets the transport?

**A.** Not cleanly. Modes at the cutoff $u\sim X^{1/4}$ leave a period at a rate of about $X/\tau_D$ and thermalize at $bX^{1/2}/\tau_D$. Thermalization wins if $X\ll b^2$, but quartic dominance there needs $X\gg b^2$. In this two-channel model the $7/4$ law has no clean window. For $b^2\ll X\ll\sqrt b$ only modes with $bu^2\gtrsim X^2/u^4$ thermalize before they diffuse away. The effective cutoff moves up to $u\sim(X^2/b)^{1/6}$, and $\Gamma\tau_D\sim b^{1/6}X^{5/3}$. The $7/4$ law belongs to a model in which a fixed fraction of the quartic collisions thermalizes. A smaller fraction keeps the limiting power and lowers the coefficient, from 1.12 to about 0.88 for a fraction of 0.1.

**Q.** Put numbers on it, for something like a chip material.

**A.** Take InP with strong point disorder at 300 K and a grating period of 1000 nm. The inputs are rough values chosen for the model, not reference data: $v=3.3$ nm/ps, lattice constant 0.587 nm, and a mean free path $\Lambda_D=2$ nm at the Debye frequency. Then

$$\tau_D=\frac{2}{3.3}=0.606\ {\rm ps},\qquad q=\frac{2\pi}{1000}=0.006283\ {\rm nm^{-1}},\qquad X=0.01257 .$$

With $X^{1/4}=0.335$, the leading law gives

$$\Gamma=\frac{1.119\,X^2/X^{1/4}}{\tau_D}=\frac{1.119\times1.580\times10^{-4}/0.3348}{0.606\ {\rm ps}}=0.87\ {\rm ns^{-1}} .$$

Subtracting $X^2/\tau_D=0.26$ ns$^{-1}$ leaves 0.61 ns$^{-1}$. Dividing by $1-aX^{3/4}=1-1.28\times0.0375=0.952$ gives 0.64 ns$^{-1}$, which agrees with the full zero of $D$. The decay time is 1.56 ns. The leading law is 36% above the full rate, and the local exponent is 1.68.

With the classical acoustic heat capacity $C=8.19\times10^5$ J/(m³ K), the apparent conductivity $\Gamma C/q^2$ is 13 W/(m K). It describes this model at this period and is not a material constant.

**Q.** And how far is that from real InP?

**A.** Far. The 2 nm path stands for heavy disorder and is not typical of clean InP. I take a rough clean-crystal conductivity of 70 W/(m K) to size the anharmonic rate. For a rate $u^2/\tau_{\rm anh}$ the conductivity integral gives $\kappa=Cv^2\tau_{\rm anh}$, so $\tau_{\rm anh}=7.8$ ps and $b=0.606/7.85=0.077$. Each change below is relative to the full rate of the pure model, with the other inputs held fixed:

- Anharmonic scattering added, all collisions thermalizing: −14%.
- The same, with the quartic part elastic: −20%.
- Heat stored in optical phonons, at a rough 40 meV: −46%.
- Sine-shaped dispersion with the same $A$: −31%.
- Quantum heat capacity of the acoustic modes: +2%.
- Faces of a 0.5 mm wafer, treated as an added rate $v/d$, where $d$ is the thickness: about 0.01% in size, positive if the faces thermalize and negative if they scatter elastically.

The optical effect can be traced. These modes hold 0.822 of the classical acoustic heat capacity and carry no heat here, so they enlarge $D'(0)$ from $0.952\,C$ to about $1.774\,C$. This divides the rate by about 1.86, a drop of 46%. The sine dispersion leaves the leading coefficient alone, because that comes from low frequencies where the dispersion is straight. It acts through the corrections, which are large at this $X$.

With all the effects together, and the quartic part elastic, the rate is 0.19 ns$^{-1}$ and the local exponent 1.56. These values keep $b=0.077$, which was sized with the straight dispersion. With the sine dispersion and quantum heat capacity that $b$ corresponds to a clean conductivity of only 39 W/(m K). Resizing it to $b=0.043$ restores 70 W/(m K) and gives 0.18 ns$^{-1}$ and an exponent of 1.48. Other assumptions are not sized, among them a single speed for longitudinal and transverse waves, and the $\omega^4$ law continued up to $\omega_D$, where the wavelength is comparable to the lattice constant.

**Q.** If an experiment on such a sample gave an exponent near 1.75, would that confirm the law?

**A.** No. With thermalizing anharmonic scattering added to the pure model, the local exponent here is 1.74. Yet $b^2=0.006$ is only about half of $X$, so the quartic rate does not clearly dominate at the cutoff. The same model tends to the power 2 at longer periods, so its exponent passes through $7/4$ on the way. A single value near $7/4$ therefore does not identify the mechanism. The limit itself would show as an exponent that stays near $7/4$ over decades of $q$, and that requires $b^2\ll X\ll1$, with $X^{1/4}$ small as well, and quartic collisions of which a fixed fraction thermalizes.

## Computed results

```
prefactor c, closed form: 1.119461
prefactor c, quadrature: 1.119461
share of decay from q*Lambda > 1: 0.151
X=0.01: gamma simulated 2.6431e-04, root 2.6426e-04
X=0.01: amplitude of the exponential 0.9952
X=0.003: gamma simulated 3.4606e-05, root 3.4605e-05
X=0.003: amplitude of the exponential 0.9978
simulated exponent between these X: 1.689
X=1e-02: gamma/leading 0.74648, local exponent 1.68094
X=1e-04: gamma/leading 0.91183, local exponent 1.72643
X=1e-08: gamma/leading 0.99107, local exponent 1.74775
X=1e-16: gamma/leading 0.99991, local exponent 1.74998
exponent with added rate 0.1 u^2, X=1e-10: 2.0000
exponent, purely elastic collisions: 1.999
InP inputs: v 3.3 nm/ps, a 0.587 nm, T 300 K
Lambda_D 2.0 nm, period 1000 nm, wafer 500000 nm
clean conductivity 70 W/(m K), optical energy 40 meV
Debye wavevector: 10.54 1/nm
Debye frequency: 34.78 rad/ps
Debye energy: 22.90 meV, kT: 25.85 meV
tau_D: 0.6061 ps
q: 0.006283 1/nm, X: 0.01257, X^(1/4): 0.3348
classical acoustic heat capacity: 8.191e+05 J/(m^3 K)
Gamma, leading 7/4 law: 0.8712 1/ns
Gamma, two terms: 0.6106 1/ns
Gamma, full root: 0.6399 1/ns
decay time, full root: 1.563 ns
apparent conductivity: 13.28 W/(m K)
local exponent, pure model: 1.678
anharmonic time at w_D: 7.847 ps, b: 0.0772
b^2: 0.00596, period where X=b^2: 2107 nm
optical/classical acoustic heat capacity: 0.822
change of Gamma, anharmonic, all collisions thermalize: -14.29 %
change of Gamma, anharmonic, quartic part elastic: -19.57 %
change of Gamma, quantum heat capacity: +2.18 %
change of Gamma, optical heat storage: -46.26 %
change of Gamma, bent dispersion: -30.68 %
change of Gamma, wafer faces: +0.01 %
Gamma, all effects together: 0.1851 1/ns
local exponent, all effects: 1.559
local exponent, anharmonic only added: 1.739
```
